# Squeezed light from radiation pressure in a resonantly driven cavity: a program that tests the result

```python
"""Ponderomotive squeezing by a one-sided cavity driven on resonance.

Result under test: the smallest output quadrature noise relative to vacuum is
    S_min = 1 + K^2/2 - K sqrt(1 + K^2/4),
    K = 4 g^2 kappa Om / [(Om^2 - w^2)(kappa^2/4 + w^2)],  g = g0 sqrt(n),
for no optical or mechanical loss and 0 < w < Om.
kappa: cavity energy decay rate; Om: mechanical frequency; g0: single-photon
coupling; n: mean photon number; w: analysis frequency; gamma: mechanical
energy damping rate; eta: fraction of kappa that goes to the detected port.
Quadratures X=(a+a^dag)/sqrt2, Y=(a-a^dag)/(i sqrt2); vacuum spectrum 1/2.
Detuning is laser minus shifted cavity frequency. In the device example all
rates are angular frequencies in rad/us. Model tests use arbitrary rate units.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq

# Drift matrix from the Hamiltonian, by symbolic second derivatives
X, Y, q, p, D0, Om_s, g0_s = sp.symbols("X Y q p D0 Om g0", real=True)
photons = (X**2 + Y**2) / 2
hamiltonian = (-D0 * photons + Om_s * (q**2 + p**2) / 2
               - sp.sqrt(2) * g0_s * q * photons)
hessian = sp.lambdify((X, Y, q, p, D0, Om_s, g0_s),
                      sp.hessian(hamiltonian, (X, Y, q, p)), "numpy")
SYMPLECTIC = np.kron(np.eye(2), np.array([[0.0, 1.0], [-1.0, 0.0]]))


def drift_matrix(kappa, Om, g0, n, gamma=0.0, detuning=0.0):
    q_mean = np.sqrt(2) * g0 * n / Om
    bare = detuning - np.sqrt(2) * g0 * q_mean
    second = np.array(hessian(np.sqrt(2 * n), 0.0, q_mean, 0.0, bare, Om, g0),
                      dtype=float)
    return SYMPLECTIC @ second - np.diag([kappa / 2, kappa / 2, 0.0, gamma])


def coth_thermal(w, temperature):
    """w in rad/us, temperature in K."""
    if temperature == 0:
        return 1.0
    return 1 / np.tanh(const.hbar * w * 1e6 / (2 * const.k * temperature))


def output_noise(kappa, Om, g0, n, w, gamma=0.0, temperature=0.0,
                 detuning=0.0, eta=1.0):
    """Symmetrized output noise matrix / vacuum, from the linear equations."""
    drift = drift_matrix(kappa, Om, g0, n, gamma, detuning)
    inputs = np.zeros((4, 5))
    inputs[0, 0] = inputs[1, 1] = np.sqrt(eta * kappa)
    inputs[0, 2] = inputs[1, 3] = np.sqrt((1 - eta) * kappa)
    inputs[3, 4] = 1.0
    response = np.linalg.solve(-1j * w * np.eye(4) - drift, inputs)
    transfer = -np.sqrt(eta * kappa) * response[:2]
    transfer[0, 0] += 1
    transfer[1, 1] += 1
    force_noise = gamma * w / Om * coth_thermal(w, temperature)
    spectra = np.diag([0.5, 0.5, 0.5, 0.5, force_noise])
    return 2 * np.real(transfer @ spectra @ transfer.conj().T)


def backaction(kappa, Om, g0, n, w, gamma=0.0):
    return (4 * g0**2 * n * kappa * Om
            / ((Om**2 - w**2 - 1j * gamma * w) * (kappa**2 / 4 + w**2)))


def ideal_minimum(K):
    return 1 + K**2 / 2 - K * np.sqrt(1 + K**2 / 4)


def lossy_minimum(K, thermal, eta):
    excess = abs(K)**2 + thermal
    return 1 + eta * (excess / 2 - np.sqrt(excess**2 / 4 + K.real**2))


def decibel(value):
    return 10 * np.log10(value)


# Ideal result: good and bad cavities, below and above mechanical resonance
worst_ideal = 0.0
for case in [(2.0, 1.0, 0.05, 40, 0.3), (0.4, 1.0, 0.02, 300, 0.7),
             (30.0, 1.0, 0.1, 900, 0.1), (2.0, 1.0, 0.05, 40, 1.6)]:
    K = backaction(*case).real
    assert (K > 0) == (case[4] < case[1])
    matrix = output_noise(*case)
    values, vectors = np.linalg.eigh(matrix)
    error = abs(values[0] - ideal_minimum(abs(K)))
    worst_ideal = max(worst_ideal, error)
    assert error < 1e-9
    squeeze_r = np.arcsinh(abs(K) / 2)
    assert abs(values[0] - np.exp(-2 * squeeze_r)) < 1e-9
    assert abs(values[1] * np.exp(-2 * squeeze_r) - 1) < 1e-8
    assert abs(np.linalg.det(matrix) - 1) < 1e-8
    tangent = vectors[1, 0] / vectors[0, 0]
    assert abs(tangent + np.sign(K) * np.exp(-squeeze_r)) < 1e-8
    angles = np.linspace(-np.pi / 2, np.pi / 2, 4001)
    scan = (matrix[0, 0] * np.cos(angles)**2 + matrix[1, 1] * np.sin(angles)**2
            + matrix[0, 1] * np.sin(2 * angles))
    formula = (1 + K**2 / 2 - K**2 / 2 * np.cos(2 * angles)
               + K * np.sin(2 * angles))
    assert np.max(np.abs(scan - formula)) < 1e-8
# Next terms are K^2/2 at weak and 2/K^2 (relative) at strong backaction
assert abs(ideal_minimum(0.01) - (1 - 0.01)) < 1e-4
assert abs(ideal_minimum(50.0) * 50.0**2 - 1) < 2e-3

# Static K and resonance shift from the full nonlinear steady state
kappa_t, Om_t, g0_t, n_t = 2.0, 1.0, 0.05, 40.0
K_static = 16 * g0_t**2 * n_t / (kappa_t * Om_t)
bare_t = -K_static * kappa_t / 8
drive_t = np.sqrt(kappa_t * n_t / 4)


def steady_state(drive):
    def balance(number):
        total = bare_t + 2 * g0_t**2 * number / Om_t
        return number * (kappa_t**2 / 4 + total**2) - kappa_t * drive**2
    number = brentq(balance, 0, 1.01 * 4 * drive**2 / kappa_t, xtol=1e-12)
    total = bare_t + 2 * g0_t**2 * number / Om_t
    field = np.sqrt(kappa_t) * drive / (kappa_t / 2 - 1j * total)
    return number, drive - np.sqrt(kappa_t) * field


step = 1e-3
slope = (steady_state(drive_t + step)[1]
         - steady_state(drive_t - step)[1]) / (2 * step)
assert abs(steady_state(drive_t)[0] - n_t) < 1e-8
assert abs(slope.real + 1) < 1e-5 and abs(slope.imag + K_static) < 1e-5

# Mechanical damping, thermal force and optical loss
for eta_t, temp_t, gamma_t in [(1.0, 0.0, 0.1), (0.6, 0.0, 0.05),
                               (0.8, 2e-5, 0.02)]:
    K = backaction(2.0, 1.0, 0.05, 40, 0.3, gamma_t)
    thermal = 2 * K.imag * coth_thermal(0.3, temp_t)
    direct = np.linalg.eigvalsh(output_noise(
        2.0, 1.0, 0.05, 40, 0.3, gamma_t, temp_t, 0.0, eta_t))[0]
    assert abs(direct - lossy_minimum(K, thermal, eta_t)) < 1e-9
    assert direct < 1

# Spectrum of squared Gaussian motion (unit variance) by convolution
gamma_t, w_t = 0.02, 0.1
grid = np.arange(-8, 8, 5e-4)


def motion_spectrum(w):
    return 2 * gamma_t / ((1 - w**2)**2 + gamma_t**2 * w**2)


square_direct = 2 * np.sum(motion_spectrum(grid) * motion_spectrum(w_t - grid)
                           ) * (grid[1] - grid[0]) / (2 * np.pi)
square_formula = 2 * gamma_t / (gamma_t**2 + w_t**2)
# The formula omits the distant peak at twice Om: relative size (w/Om)^2
assert abs(square_direct / square_formula - 1) < 0.02
shift_u = 0.01
reflected = 1 - 2 / (1 - 1j * shift_u)
assert abs(reflected.real + 1 - 2 * shift_u**2) < 1e-7

# Device example, rough values for a cryogenic zipper-type cavity
MHZ = 2 * np.pi
Om, kappa, g0, w = 30 * MHZ, 3000 * MHZ, 0.75 * MHZ, 3 * MHZ
n, Q, T_bath, T_hot, eta, wavelength = 2500, 1e5, 4.0, 40.0, 0.8, 1550e-9
gamma = Om / Q
K0 = backaction(kappa, Om, g0, n, 0.0).real
K = backaction(kappa, Om, g0, n, w).real
S_ideal = ideal_minimum(K)
S_check = np.linalg.eigvalsh(output_noise(kappa, Om, g0, n, w))[0]
assert abs(S_ideal - S_check) < 1e-8
r = np.arcsinh(K / 2)
angle = -np.degrees(np.arctan(np.exp(-r)))
power = const.h * const.c / wavelength * kappa * 1e6 * n / 4
static_shift = K0 * kappa / 8

K_damped = backaction(kappa, Om, g0, n, w, gamma)
N_cold = 2 * K_damped.imag * coth_thermal(w, T_bath)
N_hot = 2 * K_damped.imag * coth_thermal(w, T_hot)
n_th = 1 / np.expm1(const.hbar * Om * 1e6 / (const.k * T_bath))
# Low-frequency estimate; corrections are of order (w/Om)^2
assert abs(4 * K * n_th / Q / N_cold - 1) < 0.02


def device_minimum(temperature, efficiency, detuning=0.0):
    return np.linalg.eigvalsh(output_noise(
        kappa, Om, g0, n, w, gamma, temperature, detuning, efficiency))[0]


S_cold = device_minimum(T_bath, 1.0)
S_hot = device_minimum(T_hot, 1.0)
S_loss = device_minimum(0.0, eta)
S_both = device_minimum(T_bath, eta)
S_red = device_minimum(T_bath, 1.0, -0.01 * kappa)
assert abs(S_cold - lossy_minimum(K_damped, N_cold, 1.0)) < 1e-8
assert abs(S_both - (eta * S_cold + 1 - eta)) < 1e-8

# Phonon number with radiation-pressure noise, from the Lyapunov equation
diffusion = np.diag([kappa / 2, kappa / 2, 0.0, gamma * (2 * n_th + 1)])
variance = solve_continuous_lyapunov(
    drift_matrix(kappa, Om, g0, n, gamma), -diffusion)
n_backaction = K0 * Q / 4
# Finite cavity delay gives corrections of order (2 Om/kappa)^2
assert abs(variance[2, 2] / (n_th + 0.5 + n_backaction) - 1) < 2e-3
rms_shift = np.sqrt(2 * variance[2, 2]) * g0
sigma2 = (rms_shift / (kappa / 2))**2
N_quadratic = 32 * (kappa * n / 4) * gamma * sigma2**2 / w**2


def growth(detuning):
    return np.max(np.linalg.eigvals(
        drift_matrix(kappa, Om, g0, n, gamma, detuning)).real)


assert growth(0.0) < 0 and growth(-0.01 * kappa) < 0
threshold = brentq(growth, 0.0, 0.01 * kappa)
threshold_formula = kappa**2 / (4 * K0 * Q * Om)
assert abs(threshold / threshold_formula - 1) < 0.01

print(f"Largest error of S_min in model tests: {worst_ideal:.1e} (vacuum = 1)")
for K_value in (0.1, 0.5, 1.0, 2.0, 5.0):
    S_value = ideal_minimum(K_value)
    print(f"K = {K_value:.1f}: S_min = {S_value:.4f} (vacuum = 1), "
          f"{decibel(S_value):.2f} dB")
print(f"Static test: K formula {K_static:.4f}, "
      f"nonlinear slope {-slope.imag:.4f} (dimensionless)")
print(f"Mechanical frequency: {Om / MHZ:.1f} MHz")
print(f"Cavity linewidth: {kappa / MHZ / 1000:.2f} GHz")
print(f"Single-photon coupling: {g0 / MHZ:.2f} MHz")
print(f"Mean photon number: {n:d}")
print(f"Analysis frequency: {w / MHZ:.1f} MHz")
print(f"Mechanical quality factor: {Q:.0f}")
print(f"Mechanical damping rate / 2 pi: {gamma / MHZ * 1e6:.0f} Hz")
print(f"Wavelength: {wavelength * 1e9:.0f} nm")
print(f"Drive power at cavity: {power * 1e6:.2f} uW")
print(f"Enhanced coupling g / 2 pi: {g0 * np.sqrt(n) / MHZ:.2f} MHz")
print(f"K at zero frequency: {K0:.4f}")
print(f"K at analysis frequency: {K:.4f}")
print(f"Squeezing parameter r: {r:.4f}")
print(f"Ideal minimum noise: {S_ideal:.4f} (vacuum = 1)")
print(f"Ideal minimum noise: {decibel(S_ideal):.2f} dB")
print(f"Ideal maximum noise: {np.exp(2 * r):.4f} (vacuum = 1)")
print(f"Angle of quietest quadrature: {angle:.2f} degrees")
print(f"Static cavity shift: {static_shift / MHZ:.1f} MHz")
print(f"Bath temperature: {T_bath:.0f} K; heated bath: {T_hot:.0f} K")
print(f"Thermal phonons at {T_bath:.0f} K: {n_th:.0f}")
print(f"Thermal Y noise at {T_bath:.0f} K: {N_cold:.4f} (vacuum = 1)")
print(f"Thermal Y noise at {T_hot:.0f} K: {N_hot:.4f} (vacuum = 1)")
print(f"Linear-model minimum with {T_bath:.0f} K bath: {S_cold:.4f} (vacuum = 1)")
print(f"Linear-model minimum with {T_hot:.0f} K bath: {S_hot:.4f} (vacuum = 1)")
print(f"Outcoupling efficiency: {eta:.2f}")
print(f"Minimum with outcoupling loss, 0 K: {S_loss:.4f} (vacuum = 1)")
print(f"Minimum with loss and {T_bath:.0f} K: {S_both:.4f} (vacuum = 1)")
print(f"Same with loss and {T_bath:.0f} K: {decibel(S_both):.2f} dB")
print(f"Minimum, {T_bath:.0f} K, red detuning 0.01 kappa: {S_red:.4f}")
print(f"Backaction phonons on resonance: {n_backaction:.0f}")
print(f"RMS cavity shift from motion: {rms_shift / MHZ:.1f} MHz")
print(f"RMS shift / linewidth: {rms_shift / kappa:.4f}")
print(f"Quadratic-response noise estimate: {N_quadratic:.4f} (vacuum = 1)")
print(f"Blue self-oscillation threshold: {threshold / MHZ:.2f} MHz")
print(f"Threshold from formula: {threshold_formula / MHZ:.2f} MHz")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Largest error of S_min in model tests: 4.4e-16 (vacuum = 1)
K = 0.1: S_min = 0.9049 (vacuum = 1), -0.43 dB
K = 0.5: S_min = 0.6096 (vacuum = 1), -2.15 dB
K = 1.0: S_min = 0.3820 (vacuum = 1), -4.18 dB
K = 2.0: S_min = 0.1716 (vacuum = 1), -7.66 dB
K = 5.0: S_min = 0.0371 (vacuum = 1), -14.31 dB
Static test: K formula 0.8000, nonlinear slope 0.8000 (dimensionless)
Mechanical frequency: 30.0 MHz
Cavity linewidth: 3.00 GHz
Single-photon coupling: 0.75 MHz
Mean photon number: 2500
Analysis frequency: 3.0 MHz
Mechanical quality factor: 100000
Mechanical damping rate / 2 pi: 300 Hz
Wavelength: 1550 nm
Drive power at cavity: 1.51 uW
Enhanced coupling g / 2 pi: 37.50 MHz
K at zero frequency: 0.2500
K at analysis frequency: 0.2525
Squeezing parameter r: 0.1259
Ideal minimum noise: 0.7774 (vacuum = 1)
Ideal minimum noise: -1.09 dB
Ideal maximum noise: 1.2864 (vacuum = 1)
Angle of quietest quadrature: -41.40 degrees
Static cavity shift: 93.8 MHz
Bath temperature: 4 K; heated bath: 40 K
Thermal phonons at 4 K: 2778
Thermal Y noise at 4 K: 0.0283 (vacuum = 1)
Thermal Y noise at 40 K: 0.2835 (vacuum = 1)
Linear-model minimum with 4 K bath: 0.7894 (vacuum = 1)
Linear-model minimum with 40 K bath: 0.8672 (vacuum = 1)
Outcoupling efficiency: 0.80
Minimum with outcoupling loss, 0 K: 0.8219 (vacuum = 1)
Minimum with loss and 4 K: 0.8315 (vacuum = 1)
Same with loss and 4 K: -0.80 dB
Minimum, 4 K, red detuning 0.01 kappa: 0.7890
Backaction phonons on resonance: 6250
RMS cavity shift from motion: 100.8 MHz
RMS shift / linewidth: 0.0336
Quadratic-response noise estimate: 0.0407 (vacuum = 1)
Blue self-oscillation threshold: 3.00 MHz
Threshold from formula: 3.00 MHz
ALL CHECKS PASSED
```
